# Information depth of photoelectrons at 1.4 and 6 keV: test program

```python
"""
Result under test: if the attenuation length L of a photoelectron scales as
(kinetic energy)**0.75, the information depth d of a thick uniform solid,
    d = L * cos(theta) * ln(1/(1-P)),
grows by (6/1.4)**0.75, just under 3, between 1.4 and 6 keV.
P: fraction of the signal coming from depths 0..d
theta: emission angle from the surface normal
Lengths are in nm, energies in eV. Example: thick amorphous silicon film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

E_LOW, E_HIGH = 1400.0, 6000.0
POWER = 0.75
L_LOW = 3.0              # rough attenuation length of silicon at 1.4 keV
P_MAIN = 0.95
BURIED = 20.0            # depth of a buried interface
THIN = 10.0              # thickness of a thin film


def depth_formula(length, fraction, cosine=1.0):
    return length * cosine * np.log(1 / (1 - fraction))


def thin_film_formula(length, fraction, thickness):
    return -length * np.log(1 - fraction * (1 - np.exp(-thickness / length)))


def slab_escape(length, cosine, thickness, dz=0.001):
    """Escape chance from successive slabs, by repeated small losses."""
    count = int(round(thickness / dz))
    loss = dz / (length * cosine)
    escape = np.cumprod(np.full(count, 1 - loss))
    return dz * np.arange(1, count + 1), escape


def depth_by_slabs(length, fraction, cosine=1.0, thickness=160.0):
    z, escape = slab_escape(length, cosine, thickness)
    share = np.cumsum(escape) / np.sum(escape)
    return np.interp(fraction, share, z)


# --- main result -----------------------------------------------------------
energy_ratio = E_HIGH / E_LOW
ratio = energy_ratio**POWER
L_HIGH = L_LOW * ratio

# power law rebuilt from its meaning: each small step dE adds p*L*dE/E
edges = np.linspace(E_LOW, E_HIGH, 200001)
middle = 0.5 * (edges[1:] + edges[:-1])
L_steps = L_LOW * np.prod(1 + POWER * np.diff(edges) / middle)
assert abs(L_steps / L_HIGH - 1) < 1e-4

for fraction in (0.90, 0.95, 0.99):
    for angle in (0.0, 45.0):
        c = np.cos(np.radians(angle))
        low = depth_by_slabs(L_LOW, fraction, c)
        high = depth_by_slabs(L_steps, fraction, c)
        # the finite slab width gives errors of a few parts in 10^4
        assert abs(low / depth_formula(L_LOW, fraction, c) - 1) < 1e-3
        assert abs(high / depth_formula(L_HIGH, fraction, c) - 1) < 1e-3
        assert abs(high / low / ratio - 1) < 1e-3
assert 2.9 < ratio < 3.0

d_low = depth_formula(L_LOW, P_MAIN)
d_high = depth_formula(L_HIGH, P_MAIN)
power_for_three = np.log(3) / np.log(energy_ratio)
step = 1e-4
slope = (np.log(energy_ratio**(POWER + step))
         - np.log(energy_ratio**(POWER - step))) / (2 * step)
assert abs(slope - np.log(energy_ratio)) < 1e-8

escape_low = np.exp(-BURIED / L_LOW)
escape_high = np.exp(-BURIED / L_HIGH)
for length, value in ((L_LOW, escape_low), (L_HIGH, escape_high)):
    z, escape = slab_escape(length, 1.0, BURIED)
    assert abs(escape[-1] / value - 1) < 3e-3

thin_low = thin_film_formula(L_LOW, P_MAIN, THIN)
thin_high = thin_film_formula(L_HIGH, P_MAIN, THIN)
for length, value in ((L_LOW, thin_low), (L_HIGH, thin_high)):
    assert abs(depth_by_slabs(length, P_MAIN, 1.0, THIN) / value - 1) < 1e-3
assert thin_high / thin_low < 1.5

# --- neglected effect: exponent, from the relativistic TPP-2M fit ----------
DENSITY, MOLAR_MASS, VALENCE, GAP, Z_SI = 2.3, 28.085, 4, 1.7, 14
REST = const.m_e * const.c**2 / const.e


def tpp2m(energy):
    """Inelastic mean free path in nm; density in g/cm3, energies in eV."""
    u = VALENCE * DENSITY / MOLAR_MASS
    plasmon = 28.816 * np.sqrt(u)
    beta = -1.0 + 9.44 / np.hypot(plasmon, GAP) + 0.69 * DENSITY**0.1
    gamma = 0.191 / np.sqrt(DENSITY)
    c_term, d_term = 19.7 - 9.1 * u, 534 - 208 * u
    alpha = (1 + energy / (2 * REST)) / (1 + energy / REST)**2
    bracket = (beta * np.log(gamma * alpha * energy)
               - c_term / energy + d_term / energy**2)
    return alpha * energy / (plasmon**2 * bracket)


inelastic = [tpp2m(E_LOW), tpp2m(E_HIGH)]
tpp_ratio = inelastic[1] / inelastic[0]
tpp_power = np.log(tpp_ratio) / np.log(energy_ratio)
assert tpp_power > POWER

# --- neglected effect: elastic scattering ----------------------------------
HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e9
atoms_per_nm3 = DENSITY / MOLAR_MASS * const.N_A * 1e-21


def transport_path(energy):
    """Born transport mean free path, screened Coulomb atom, in nm."""
    k2 = 2 * energy / HARTREE
    mu2 = (Z_SI**(1 / 3) / 0.885)**2
    s = 4 * k2 / mu2
    sigma = 2 * np.pi * Z_SI**2 / k2**2 * (np.log(1 + s) - s / (1 + s))
    # definition: integral of (1-cos) times the differential cross section
    direct = quad(lambda x: 8 * np.pi * Z_SI**2 * x / (2 * k2 * x + mu2)**2,
                  0, 2, epsabs=1e-12, limit=200)[0]
    assert abs(direct / sigma - 1) < 1e-6
    return 1 / (atoms_per_nm3 * sigma * BOHR**2)


def simulate(albedo, rng, count=600000, deepest=16.0):
    """Normal emission with isotropic scattering; depth in total free paths.
    Every emission or scattering event adds its chance of direct escape."""
    start = (np.arange(count) + 0.5) * deepest / count
    signal = np.exp(-start)
    depth, weight = start.copy(), np.ones(count)
    for _ in range(8):
        depth = depth + rng.uniform(-1, 1, count) * rng.exponential(1, count)
        weight = np.where(depth > 0, weight * albedo, 0.0)
        depth = np.maximum(depth, 0.0)
        signal += weight * np.exp(-depth)
    share = np.cumsum(signal) / signal.sum()
    return np.interp(P_MAIN, share, start), signal.mean() * deepest


def total_from_h_function(albedo):
    """Total signal H(1)/sqrt(1-albedo), H from its integral equation."""
    x, w = np.polynomial.legendre.leggauss(60)
    x, w = (x + 1) / 2, w / 2
    h = np.ones_like(x)
    for _ in range(100):
        h = 1 / (1 - albedo / 2 * x * ((w * h) / (x[:, None] + x)).sum(axis=1))
    h_one = 1 / (1 - albedo / 2 * np.sum(w * h / (1 + x)))
    return h_one / np.sqrt(1 - albedo)


rng = np.random.default_rng(7)
transport, albedos, d_elastic, shortening = [], [], [], []
for energy, lam in zip((E_LOW, E_HIGH), inelastic):
    tr = transport_path(energy)
    albedo = lam / (lam + tr)
    quantile, total = simulate(albedo, rng)
    # statistical error of the total is below 0.001
    assert abs(total - total_from_h_function(albedo)) < 0.004
    depth = quantile * lam * tr / (lam + tr)
    transport.append(tr)
    albedos.append(albedo)
    d_elastic.append(depth)
    shortening.append(1 - depth / depth_formula(lam, P_MAIN))
full_ratio = d_elastic[1] / d_elastic[0]
assert shortening[0] > shortening[1] > 0
assert full_ratio > tpp_ratio > 3

# --- neglected effects: acceptance cone and inner potential ----------------
CONE, INNER = 30.0, 12.0


def cone_depth(length):
    lowest = np.cos(np.radians(CONE))
    whole = quad(lambda m: m, lowest, 1)[0]

    def excess(d):
        part = quad(lambda m: m * (1 - np.exp(-d / (length * m))), lowest, 1)
        return part[0] / whole - P_MAIN
    return brentq(excess, 0.1 * length, 10 * length)


cone_low, cone_high = cone_depth(L_LOW), cone_depth(L_HIGH)
assert abs(cone_high / cone_low / ratio - 1) < 1e-6
inner_ratio = ((E_HIGH + INNER) / (E_LOW + INNER))**POWER

# --- printed numbers -------------------------------------------------------
print(f"kinetic energies: {E_LOW/1000:.1f} and {E_HIGH/1000:.1f} keV")
print(f"assumed exponent: {POWER:.2f}")
print(f"energy ratio: {energy_ratio:.4f}")
print(f"its square root: {energy_ratio**0.5:.4f}")
print(f"its fourth root: {energy_ratio**0.25:.4f}")
print(f"cube of energy ratio: {energy_ratio**3:.2f} (3^4 = {3**4})")
print(f"information depth ratio: {ratio:.3f}")
print(f"exponent for exact tripling: {power_for_three:.4f}")
print(f"d ln(ratio)/d(exponent): {slope:.3f}")
print(f"ln(1/(1-P)) for P = {P_MAIN:.2f}: {np.log(1/(1-P_MAIN)):.3f}")
print(f"L at 1.4 keV (rough input): {L_LOW:.2f} nm")
print(f"L at 6 keV: {L_HIGH:.2f} nm")
print(f"95% information depth, 1.4 keV: {d_low:.2f} nm")
print(f"95% information depth, 6 keV: {d_high:.2f} nm")
print(f"buried interface depth: {BURIED:.0f} nm")
print(f"escape chance from it, 1.4 keV: {100*escape_low:.3f} %")
print(f"escape chance from it, 6 keV: {100*escape_high:.2f} %")
print(f"gain in escape chance, straight paths: {escape_high/escape_low:.0f} times")
print(f"thin film thickness: {THIN:.0f} nm")
print(f"thin film 95% depth, 1.4 keV: {thin_low:.2f} nm")
print(f"thin film 95% depth, 6 keV: {thin_high:.2f} nm")
print(f"thin film depth ratio: {thin_high/thin_low:.2f}")
print("Neglected effects, amorphous silicon:")
print(f"density {DENSITY} g/cm3, gap {GAP} eV (rough inputs)")
for name, i in (("1.4 keV", 0), ("6 keV", 1)):
    print(f"TPP-2M inelastic path, {name}: {inelastic[i]:.2f} nm")
    print(f"transport path (Born), {name}: {transport[i]:.0f} nm")
    print(f"isotropic-equivalent elastic share, {name}: {albedos[i]:.3f}")
    print(f"95% depth, isotropic scattering, {name}: {d_elastic[i]:.1f} nm")
    print(f"shortening, isotropic scattering, {name}: {100*shortening[i]:.1f} %")
print(f"TPP-2M path ratio: {tpp_ratio:.2f}")
print(f"TPP-2M effective exponent: {tpp_power:.3f}")
print(f"depth ratio, TPP-2M and isotropic scattering: {full_ratio:.2f}")
print(f"acceptance cone half-angle: {CONE:.0f} degrees")
print(f"95% depth with cone, 1.4 keV: {cone_low:.2f} nm")
print(f"95% depth with cone, 6 keV: {cone_high:.2f} nm")
print(f"inner potential (rough input): {INNER:.0f} eV")
print(f"depth ratio with inner potential: {inner_ratio:.3f}")
print("all tests passed")
```

Output:

```
kinetic energies: 1.4 and 6.0 keV
assumed exponent: 0.75
energy ratio: 4.2857
its square root: 2.0702
its fourth root: 1.4388
cube of energy ratio: 78.72 (3^4 = 81)
information depth ratio: 2.979
exponent for exact tripling: 0.7549
d ln(ratio)/d(exponent): 1.455
ln(1/(1-P)) for P = 0.95: 2.996
L at 1.4 keV (rough input): 3.00 nm
L at 6 keV: 8.94 nm
95% information depth, 1.4 keV: 8.99 nm
95% information depth, 6 keV: 26.77 nm
buried interface depth: 20 nm
escape chance from it, 1.4 keV: 0.127 %
escape chance from it, 6 keV: 10.67 %
gain in escape chance, straight paths: 84 times
thin film thickness: 10 nm
thin film 95% depth, 1.4 keV: 7.43 nm
thin film 95% depth, 6 keV: 9.12 nm
thin film depth ratio: 1.23
Neglected effects, amorphous silicon:
density 2.3 g/cm3, gap 1.7 eV (rough inputs)
TPP-2M inelastic path, 1.4 keV: 3.13 nm
transport path (Born), 1.4 keV: 20 nm
isotropic-equivalent elastic share, 1.4 keV: 0.133
95% depth, isotropic scattering, 1.4 keV: 8.4 nm
shortening, isotropic scattering, 1.4 keV: 10.8 %
TPP-2M inelastic path, 6 keV: 10.28 nm
transport path (Born), 6 keV: 255 nm
isotropic-equivalent elastic share, 6 keV: 0.039
95% depth, isotropic scattering, 6 keV: 29.8 nm
shortening, isotropic scattering, 6 keV: 3.1 %
TPP-2M path ratio: 3.29
TPP-2M effective exponent: 0.818
depth ratio, TPP-2M and isotropic scattering: 3.57
acceptance cone half-angle: 30 degrees
95% depth with cone, 1.4 keV: 8.41 nm
95% depth with cone, 6 keV: 25.04 nm
inner potential (rough input): 12 eV
depth ratio with inner potential: 2.964
all tests passed
```
